# Exciton absorption near a direct gap from the Coulomb Green's function: test program

```python
# Coulomb Green's function at the origin and Elliott's exciton spectrum.
# Exciton Rydberg units: H = -Laplacian - 2/r, g = <r|(H-z)^-1|0>,
# kappa = sqrt(-z) (Re>0; kappa = -i k for z = k^2 + i0), nu = 1/kappa.
# Under test:
#  4 pi r g = Gamma(1-nu) W_{nu,1/2}(2 kappa r)
#  g = [1/r - 2 ln 2r - 4 gamma + 2]/(4 pi) + g_reg + O(r ln r)
#  g_reg = -[psi(1-nu) - ln nu + 1/(2 nu)]/(2 pi)
#  rho(E) = Im g_reg/pi = sum delta(E+1/n^2)/(pi n^3)
#           + theta(E)/(2 pi [1-exp(-2 pi/k)])
#  eps2 = 2 pi C rho, C = d^2/(eps0 R a^3); G = Lorentzian half width in R.
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal
from scipy import constants as sc

mp.mp.dps = 30
pi, gam = np.pi, float(mp.euler)
const = -2*np.log(2) - 4*gam + 2


def kappa(z):
    z = complex(z)
    if z.imag == 0 and z.real > 0:
        return -1j*np.sqrt(z.real)
    return np.sqrt(-z)


def g_reg(z):
    nu = 1/kappa(z)
    return -(complex(mp.digamma(1-nu)) - np.log(nu) + 1/(2*nu))/(2*pi)


def u_whit(z, x):
    nu = mp.mpc(1/kappa(z))
    return mp.gamma(1-nu)*mp.whitw(nu, mp.mpf(1)/2, x)


def frobenius(z, r, N=60):
    # regular r+..., irregular 1-2 r ln r+0*r+..., with derivatives
    a = np.zeros(N, complex); c = np.zeros(N, complex)
    a[1] = 1; c[0] = 1
    for n in range(2, N):
        a[n] = (-2*a[n-1] - z*a[n-2])/(n*(n-1))
        c[n] = (2*(2*n-1)*a[n] - 2*c[n-1] - z*c[n-2])/(n*(n-1))
    n = np.arange(N)
    p = np.cumprod(np.concatenate(([1+0j], np.full(N-1, r, complex))))
    ur, dur = (a*p).sum(), (n*a*p).sum()/r
    ui = (c*p).sum() - 2*np.log(r)*ur
    dui = (n*c*p).sum()/r - 2*np.log(r)*dur - 2*ur/r
    return ur, dur, ui, dui


def g_reg_ode(z):
    # decaying solution integrated inward along the ray where x = 2 kappa r > 0
    ka = kappa(z); nu = 1/ka
    f = lambda x, y: [y[1], (0.25 - nu/x)*y[0]]
    xm, x1, x0 = 4*abs(nu) + 80, 2*abs(ka), abs(ka)
    opt = dict(method='DOP853', rtol=1e-12, atol=1e-14)
    y0 = np.array([1, -np.sqrt(0.25 - nu/xm)], complex)
    y1 = solve_ivp(f, (xm, x1), y0, **opt).y[:, -1]
    y2 = solve_ivp(f, (x1, x0), y1, **opt).y[:, -1]
    ur, dur, ui, dui = frobenius(z, x0/(2*ka))
    A, B = np.linalg.solve(np.array([[ui, ur], [dui, dur]]),
                           np.array([y2[0], 2*ka*y2[1]]))
    return (B/A - const)/(4*pi), y1[0]/A


G = 0.02
for z in [-4, -1/1.5**2, -1/3.3**2, -0.05+1j*G, 1j*G, 0.04, 0.25, 1, 4, 0.5+1j*G]:
    go, u1 = g_reg_ode(z)
    assert abs(go - g_reg(z)) < 1e-7
    assert abs(u1 - complex(u_whit(z, 2*abs(kappa(z))))) < 1e-7*max(1, abs(u1))
    nu = 1/kappa(z)
    refl = -0.5*complex(mp.cot(mp.pi*nu)) - (
        complex(mp.digamma(nu)) - np.log(nu) + 1/(2*nu))/(2*pi)
    assert abs(go - refl) < 1e-7

# small-r limit; remainder is of order r ln r
for z in [-1/1.5**2, 0.25, -0.05+1j*G]:
    r = mp.mpf('1e-7')
    u = u_whit(z, 2*mp.mpc(kappa(z))*r)
    fin = (u/r - 1/r + 2*mp.log(r) - const)/(4*mp.pi)
    assert abs(complex(fin) - g_reg(z)) < 1e-5

# weak form: integral of g (H-E) f over space equals f(0) = 1, f = exp(-r^2)
E = -1/1.5**2
t, w = np.polynomial.legendre.leggauss(80)
t, w = 1.3*(t+1), 1.3*w
weak = 0.0
for ti, wi in zip(t, w):
    r = ti*ti
    u = float(mp.re(u_whit(E, 2*r/1.5)))
    weak += wi*2*ti*u*(r*(6 - 4*r*r - E) - 2)*np.exp(-r*r)
assert abs(weak - 1) < 1e-6

# sum over k of the 1s amplitude equals phi(0)
phik = lambda k: 8*np.sqrt(pi)/(1+k*k)**2
for k in (0.5, 2.0):
    ft = quad(lambda r: 4*pi*r*np.sin(k*r)/k*np.exp(-r)/np.sqrt(pi), 0, 60, limit=200)[0]
    assert abs(ft - phik(k)) < 1e-7
assert abs(quad(lambda k: k*k*phik(k)/(2*pi**2), 0, np.inf)[0] - pi**-0.5) < 1e-7

# lines: grid diagonalisation (error ~ h^2) and contour residues of g_reg
h = 0.01
rg = h*np.arange(1, 15001)
ev, vec = eigh_tridiagonal(2/h**2 - 2/rg, -np.ones(len(rg)-1)/h**2,
                           select='i', select_range=(0, 4))
lines = []
for n in range(1, 6):
    wfd = (vec[0, n-1]/np.sqrt(h)/(h*(1-h)))**2/(4*pi)
    rad = 0.3*(1/n**2 - 1/(n+1)**2)
    ph = np.exp(2j*pi*(np.arange(64)+0.5)/64)
    res = -np.mean([g_reg(-1/n**2 + rad*q)*rad*q for q in ph])
    cell = 1/(n-0.5)**2 - 1/(n+0.5)**2
    assert abs(ev[n-1] + 1/n**2) < 1e-4
    assert abs(res - 1/(pi*n**3)) < 1e-10
    assert abs(wfd/res.real - 1) < 1e-3
    assert abs(2*pi*wfd/cell/(1 - 0.25/n**2)**2 - 1) < 1e-3
    lines.append((n, res.real, wfd, 2*pi*res.real/cell))

# continuum: regular solution on the real axis, energy normalised by WKB amplitude
rho_c = lambda k: 1/(2*pi*(-np.expm1(-2*pi/k)))


def rho_ode(k):
    r0, R = 0.05, 200/k
    ur, dur, _, _ = frobenius(k*k, r0)
    s = solve_ivp(lambda r, y: [y[1], -(k*k + 2/r)*y[0]], (r0, R),
                  [ur.real, dur.real], method='DOP853', rtol=1e-11, atol=1e-13)
    u, du = s.y[:, -1]
    q = np.sqrt(k*k + 2/R); dq = -1/(R*R*q)
    return 1/(4*pi**2*(q*u*u + (du + dq*u/(2*q))**2/q))


cont = []
for k in (0.2, 0.5, 1.0, 2.0):
    ro = rho_ode(k)
    assert abs(ro/rho_c(k) - 1) < 1e-5
    assert abs(g_reg(k*k).imag/pi/ro - 1) < 1e-5
    assert abs(pi*np.exp(pi/k)/np.sinh(pi/k)/(4*pi**2*ro) - 1) < 1e-5
    cont.append((k, rho_c(k), ro))
assert abs(2*pi*cont[0][2] - 1) < 1e-5
# high-energy expansion; the next term is about 5e-5 at k = 10
assert abs(rho_ode(10.0) - (10/(4*pi**2) + 1/(4*pi) + 1/120)) < 1e-4


def spectral(z, z0=-4.0, N=2000):
    ker = lambda e: (z - z0)/((e - z)*(e - z0))
    n = np.arange(1, N+1.0)
    tot = np.sum(ker(-1/n**2)/(pi*n**3))
    dl = 1/(N+0.5)**2
    tot += dl/(2*pi)*ker(-dl/2)
    pts = [0, 0.1, 0.2, 0.4, 0.6, 0.7, 0.8, 1, 3, 10, np.inf]
    for lo, hi in zip(pts[:-1], pts[1:]):
        f = lambda k: 2*k*rho_c(k)*ker(k*k)
        o = dict(epsabs=1e-11, epsrel=1e-11, limit=200)
        tot += quad(lambda k: f(k).real, lo, hi, **o)[0]
        tot += 1j*quad(lambda k: f(k).imag, lo, hi, **o)[0]
    return tot


for z in (-0.5+0j, -1+1j*G, -0.05+1j*G, 1j*G, 0.5+1j*G):
    assert abs(spectral(z) - (g_reg(z) - g_reg(-4))) < 1e-7
broad = []
for v in (1, 1.5, 2, 2.5, 3, 3.5, 4):
    val = 2*spectral(-1/v**2 + 1j*G).imag
    th = np.tanh(pi*G*v**3/2)
    est = 1/th if v == int(v) else th
    assert abs(est/val - 1) < 0.03   # estimate is first order in G for nu
    broad.append((v, val, est))
gap = spectral(1j*G).imag/pi
assert abs(gap - (1/(2*pi) - G/(24*pi**2))) < 1e-7

# worked example, round model parameters
mu, eb, Eg, dl_nm = 0.05, 10.0, 1.5, 0.5
m = mu*sc.m_e
a = 4*pi*sc.epsilon_0*eb*sc.hbar**2/(m*sc.e**2)
R = sc.hbar**2/(2*m*a*a)
assert abs(R/(sc.h*sc.c*sc.Rydberg*mu/eb**2) - 1) < 1e-7
d = sc.e*dl_nm*1e-9
C = d*d/(sc.epsilon_0*R*a**3)
# free pairs in SI: states counted in a thin energy shell around E = R
cnt = lambda En: (2*m*En)**1.5/sc.hbar**3/(6*pi**2)
dos = (cnt(1.001*R) - cnt(0.999*R))/(0.002*R)
assert abs(2*pi*d*d/sc.epsilon_0*dos/(2*pi*C/(4*pi**2)) - 1) < 1e-6
om = Eg*sc.e/sc.hbar
alpha = om*C/(np.sqrt(eb)*sc.c)
ratio = 2*om*np.sqrt(eb + 1j*C).imag/sc.c/alpha
assert abs(ratio - 1) < 1e-3

print(f"mu = {mu} m_e, eps_b = {eb}, n_b = {np.sqrt(eb):.4f}")
print(f"E_g = {Eg} eV, d/e = {dl_nm} nm, G = {G} R")
print(f"R = {R/sc.e*1e3:.4f} meV, a = {a*1e9:.4f} nm")
print(f"subtracted constant -2ln2-4gamma+2 = {const:.6f} 1/a")
print(f"nu = 0.5 (E = -4 R): psi(1-nu) = {float(mp.digamma(0.5)):.6f}, "
      f"ln nu = {np.log(0.5):.6f}")
print(f"g_reg(nu=0.5) = {g_reg(-4).real:.7f}, ODE {g_reg_ode(-4)[0].real:.7f} 1/(R a^3)")
print(f"weak-form integral (nu=1.5) = {weak:.7f}")
print(f"step height 1/(2 pi) = {1/(2*pi):.6f} 1/(R a^3)")
for n, res, wfd, cm in lines:
    print(f"n={n}: E = {-1/n**2:.5f} R, weight {res:.6f} (grid {wfd:.6f}) 1/a^3")
    print(f"n={n}: cell mean/step = {cm:.5f}, eps2 area = {2*pi*C*res:.5f} R")
for k, rc, ro in cont:
    print(f"k={k} 1/a: rho = {rc:.6f} (ODE {ro:.6f}), free {k/(4*pi**2):.6f} "
          f"1/(R a^3), S = {rc*4*pi**2/k:.4f}")
for v, val, est in broad:
    print(f"nu={v}: pi G nu^3/2 = {pi*G*v**3/2:.4f}, rho_G/step = {val:.4f}, "
          f"estimate {est:.4f}")
print(f"n* = (pi G)^(-1/3) = {(pi*G)**(-1/3):.3f}")
print(f"Im nu at E = 0: {(1/kappa(1j*G)).imag:.4f}")
print(f"rho_G(0) = {gap:.6f}, G/(24 pi^2) = {G/(24*pi**2):.3e} 1/(R a^3)")
print(f"free-pair rho_G(0) = {(-kappa(1j*G)).imag/(4*pi**2):.6f} 1/(R a^3)")
print(f"C = eps2 at threshold = {C:.4f}")
print(f"eps2 at broadened 1s peak = {C*broad[0][1]:.3f}")
print(f"1s line at {Eg - R/sc.e:.5f} eV")
print(f"alpha at threshold = {alpha/100:.4e} 1/cm, exact/weak form = {ratio:.5f}")
print("all assertions hold")
```

Printed output:

```
mu = 0.05 m_e, eps_b = 10.0, n_b = 3.1623
E_g = 1.5 eV, d/e = 0.5 nm, G = 0.02 R
R = 6.8028 meV, a = 10.5835 nm
subtracted constant -2ln2-4gamma+2 = -1.695157 1/a
nu = 0.5 (E = -4 R): psi(1-nu) = -1.963510, ln nu = -0.693147
g_reg(nu=0.5) = 0.0430296, ODE 0.0430296 1/(R a^3)
weak-form integral (nu=1.5) = 1.0000000
step height 1/(2 pi) = 0.159155 1/(R a^3)
n=1: E = -1.00000 R, weight 0.318310 (grid 0.318326) 1/a^3
n=1: cell mean/step = 0.56250, eps2 area = 1.12188 R
n=2: E = -0.25000 R, weight 0.039789 (grid 0.039792) 1/a^3
n=2: cell mean/step = 0.87891, eps2 area = 0.14024 R
n=3: E = -0.11111 R, weight 0.011789 (grid 0.011790) 1/a^3
n=3: cell mean/step = 0.94522, eps2 area = 0.04155 R
n=4: E = -0.06250 R, weight 0.004974 (grid 0.004974) 1/a^3
n=4: cell mean/step = 0.96899, eps2 area = 0.01753 R
n=5: E = -0.04000 R, weight 0.002546 (grid 0.002547) 1/a^3
n=5: cell mean/step = 0.98010, eps2 area = 0.00898 R
k=0.2 1/a: rho = 0.159155 (ODE 0.159155), free 0.005066 1/(R a^3), S = 31.4159
k=0.5 1/a: rho = 0.159155 (ODE 0.159155), free 0.012665 1/(R a^3), S = 12.5664
k=1.0 1/a: rho = 0.159453 (ODE 0.159453), free 0.025330 1/(R a^3), S = 6.2949
k=2.0 1/a: rho = 0.166343 (ODE 0.166343), free 0.050661 1/(R a^3), S = 3.2835
nu=1: pi G nu^3/2 = 0.0314, rho_G/step = 31.8418, estimate 31.8415
nu=1.5: pi G nu^3/2 = 0.1060, rho_G/step = 0.1050, estimate 0.1056
nu=2: pi G nu^3/2 = 0.2513, rho_G/step = 4.0631, estimate 4.0623
nu=2.5: pi G nu^3/2 = 0.4909, rho_G/step = 0.4514, estimate 0.4549
nu=3: pi G nu^3/2 = 0.8482, rho_G/step = 1.4465, estimate 1.4490
nu=3.5: pi G nu^3/2 = 1.3470, rho_G/step = 0.8733, estimate 0.8733
nu=4: pi G nu^3/2 = 2.0106, rho_G/step = 1.0276, estimate 1.0365
n* = (pi G)^(-1/3) = 2.515
Im nu at E = 0: 5.0000
rho_G(0) = 0.159071, G/(24 pi^2) = 8.443e-05 1/(R a^3)
free-pair rho_G(0) = 0.002533 1/(R a^3)
C = eps2 at threshold = 0.5609
eps2 at broadened 1s peak = 17.861
1s line at 1.49320 eV
alpha at threshold = 1.3484e+04 1/cm, exact/weak form = 0.99961
all assertions hold
```
